# Electrostatic energy in the Gaussian and plane waves scheme, with Gaussian ionic charges

**Lecturer.** Let me fix conventions. I use Hartree atomic units and count electron charge as positive. The electron number density $n(\mathbf r)$ is then a positive charge density, and an ion of valence charge $Z_I$ at $\boldsymbol\tau_I$ carries $-Z_I$. Reversing every sign of charge leaves a Coulomb energy unchanged. The normalised Gaussian is
$$g_s(\mathbf r)=\frac{e^{-r^2/s^2}}{\pi^{3/2}s^3},$$
and each ion gets a core radius $a_I=R_{\mathrm c,I}$. The core density, with lattice vectors $\mathbf L$, is
$$n_{\mathrm c}(\mathbf r)=-\sum_{I,\mathbf L}Z_I\,g_{a_I}(\mathbf r-\boldsymbol\tau_I-\mathbf L).$$
The claim is that the electrostatic energy per cell is
$$E_{\mathrm{es}}=E_{\mathrm H}[n+n_{\mathrm c}]+E_{\mathrm{SR}}+E_{\mathrm{pair}}-E_{\mathrm{self}} .\tag{1}$$

**Student.** Three of those symbols are undefined.

**Lecturer.** Here they are. The local pseudopotential of ion $I$ is $U_I(r)=-Z_I/r+w_I(r)$, where $w_I$ decays exponentially. Then
$$V_I^{\mathrm{SR}}(r)=U_I(r)+\frac{Z_I}{r}\,\mathrm{erf}\frac{r}{a_I}=w_I(r)-\frac{Z_I}{r}\,\mathrm{erfc}\frac{r}{a_I},$$
$$E_{\mathrm{SR}}=\int_\Omega n(\mathbf r)\sum_{I,\mathbf L}V_I^{\mathrm{SR}}(|\mathbf r-\boldsymbol\tau_I-\mathbf L|)\,d^3r,$$
$$E_{\mathrm{pair}}=\frac12{\sum_{I,J,\mathbf L}}'\frac{Z_IZ_J}{R}\,\mathrm{erfc}\frac{R}{\sqrt{a_I^2+a_J^2}},\qquad E_{\mathrm{self}}=\sum_I\frac{Z_I^2}{\sqrt{2\pi}\,a_I}.$$
Here $R=|\boldsymbol\tau_I-\boldsymbol\tau_J-\mathbf L|$, and the prime removes $I=J$ at $\mathbf L=0$. The factor $\tfrac12$ makes each pair count once per cell. Kinetic, exchange-correlation and nonlocal pseudopotential energies lie outside $E_{\mathrm{es}}$.

## What is the energy of a periodic system?

**Student.** Before you prove (1), tell me what its left side means. In a crystal the electron repulsion per cell diverges, and so does the attraction to the ions.

**Lecturer.** So I define the energy through a periodic potential. My premises are a cell of volume $\Omega$, a bounded periodic $n$, and neutrality,
$$N=\int_\Omega n\,d^3r=\sum_I Z_I .$$
Let $v$ be a periodic solution of
$$\nabla^2v=-4\pi\Big[\sum_{\mathbf L}\delta(\mathbf r-\mathbf L)-\frac1\Omega\Big].$$
The background $1/\Omega$ is required because the integral of $\nabla^2v$ over a cell vanishes for periodic $v$. When the potentials of all charges are added, the backgrounds sum to a multiple of $N-\sum_IZ_I=0$. Comparing Fourier coefficients gives
$$v(\mathbf r)=C+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2},\tag{2}$$
with an undetermined constant $C$. The energy per cell is
$$\begin{aligned}E_{\mathrm{es}}={}&\frac12\iint_\Omega n(\mathbf r)v(\mathbf r-\mathbf r')n(\mathbf r')\,d^3r\,d^3r'-\sum_IZ_I\int_\Omega n(\mathbf r)\,v(\mathbf r-\boldsymbol\tau_I)\,d^3r\\&+\sum_{I<J}Z_IZ_J\,v(\boldsymbol\tau_I-\boldsymbol\tau_J)+\frac12\sum_IZ_I^2\,\xi+\int_\Omega n\sum_{I,\mathbf L}w_I\,d^3r,\end{aligned}\tag{3}$$
where $\xi=\lim_{r\to0}[v(\mathbf r)-1/r]$. The $\xi$ term couples an ion to its own images and leaves out its interaction with itself.

**Student.** Your energy contains an arbitrary constant, then.

**Lecturer.** Collect the terms with $C$, remembering that $\xi$ contains it too:
$$\frac C2\Big[N^2-2N\sum_IZ_I+\Big(\sum_IZ_I\Big)^2\Big]=\frac C2\Big(N-\sum_IZ_I\Big)^2=0.$$
Neutrality removes it.

**Student.** And the Hartree term in (1)?

**Lecturer.** It uses the same kernel. For $\rho=n+n_{\mathrm c}$ and $\hat\rho(\mathbf G)=\int_\Omega\rho\,e^{-i\mathbf G\cdot\mathbf r}d^3r$,
$$E_{\mathrm H}[\rho]=\frac12\iint_\Omega\rho\,v\,\rho=\frac C2\,\hat\rho(0)^2+\frac{2\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{|\hat\rho(\mathbf G)|^2}{G^2}.\tag{4}$$
Since each Gaussian is normalised, $\hat\rho(0)=N-\sum_IZ_I=0$, and the first term vanishes.

**Student.** I would call that hiding a $0/0$. The summand at $\mathbf G=0$ is zero over zero.

**Lecturer.** No such quotient arises. The equation for $v$ at $\mathbf G=0$ reads $0=0$ and leaves the coefficient free; I named it $C$. It multiplies $\hat\rho(0)^2$, which is zero for every finite $C$. The premise behind this is that the potential is periodic, which excludes a potential growing linearly across the crystal.

## Smearing a point charge

**Student.** You still replace point ions by Gaussians. The electrons then feel the wrong potential near the ion.

**Lecturer.** They would if I stopped there, so I compute the difference. First take one Gaussian in free space. The charge inside radius $r$ is
$$q(r)=\int_0^r4\pi x^2g_s(x)\,dx=\mathrm{erf}\frac rs-\frac{2r}{\sqrt\pi\,s}e^{-r^2/s^2}.$$
Gauss's law gives the radial derivative of the potential as $-q(r)/r^2$, and
$$\frac{d}{dr}\left[\frac1r\,\mathrm{erf}\frac rs\right]=\frac{2}{\sqrt\pi\,s\,r}e^{-r^2/s^2}-\frac1{r^2}\,\mathrm{erf}\frac rs=-\frac{q(r)}{r^2}.$$
Both potentials vanish at infinity, so the potential of $g_s$ is $\mathrm{erf}(r/s)/r$. A unit point charge minus $g_s$ therefore has the potential
$$f_s(r)=\frac1r\,\mathrm{erfc}\frac rs,\qquad\nabla^2f_s=-4\pi(\delta-g_s).$$

**Student.** That is free space. You need the crystal.

**Lecturer.** I need one Fourier transform. Completing the square in each Cartesian factor gives $\hat g_s(\mathbf G)=e^{-G^2s^2/4}$. Transforming the equation for $f_s$ gives
$$\hat f_s(\mathbf G)=\frac{4\pi}{G^2}\left(1-e^{-G^2s^2/4}\right),\qquad\hat f_s(0)=\pi s^2.$$
The value at zero is the limit $G\to0$, which is allowed because $f_s$ is absolutely integrable and its transform is continuous.

Now let $v_s$ be $v$ convolved with $g_s$. This multiplies each coefficient in (2) by $e^{-G^2s^2/4}$ and leaves $C$ as it is. Hence $v-v_s$ has the coefficients $\hat f_s(\mathbf G)/\Omega$ for $\mathbf G\neq0$ and zero at $\mathbf G=0$. The lattice sum of $f_s$ has the coefficients $\hat f_s(\mathbf G)/\Omega$ for all $\mathbf G$. Therefore
$$v(\mathbf r)-v_s(\mathbf r)=\sum_{\mathbf L}\frac{1}{|\mathbf r-\mathbf L|}\,\mathrm{erfc}\frac{|\mathbf r-\mathbf L|}{s}-\frac{\pi s^2}{\Omega}.\tag{5}$$
Both sides are continuous away from lattice points, so equal coefficients mean equal values there.

**Student.** Your formula (1) has no term like $\pi s^2/\Omega$. Either (5) or (1) is wrong.

**Lecturer.** Neither is. Keep that constant in view, and we will see what it does.

## Comparing the two energies

**Lecturer.** Insert $n_{\mathrm c}$ into (4) and expand. Convolving Gaussians of widths $a_I$ and $a_J$ multiplies their transforms, so the result is a Gaussian of width $s_{IJ}=\sqrt{a_I^2+a_J^2}$. Thus
$$\begin{aligned}E_{\mathrm H}[n+n_{\mathrm c}]={}&\frac12\iint_\Omega n\,v\,n-\sum_IZ_I\int_\Omega n(\mathbf r)\,v_{a_I}(\mathbf r-\boldsymbol\tau_I)\,d^3r\\&+\sum_{I<J}Z_IZ_J\,v_{s_{IJ}}(\boldsymbol\tau_I-\boldsymbol\tau_J)+\frac12\sum_IZ_I^2\,v_{\sqrt2a_I}(0).\end{aligned}\tag{6}$$
Subtract (6) from (3). The electron repulsion cancels, and three differences remain.

*Electrons and ions.* By (5) with $s=a_I$,
$$-\sum_IZ_I\int_\Omega n\,(v-v_{a_I})\,d^3r+\int_\Omega n\sum_{I,\mathbf L}w_I\,d^3r=E_{\mathrm{SR}}+\frac{\pi N}{\Omega}\sum_IZ_Ia_I^2.$$

*Different ions.* By (5) with $s=s_{IJ}$, the terms with $I<J$ give the corresponding part of $E_{\mathrm{pair}}$, with all images, and the constant
$$-\frac\pi\Omega\sum_{I<J}Z_IZ_J(a_I^2+a_J^2).$$

*An ion with itself.* Subtract $1/r$ from (5) and let $r\to0$. Since $\mathrm{erfc}(x)-1=-\mathrm{erf}(x)$ and $\mathrm{erf}(x)/x\to2/\sqrt\pi$,
$$\xi-v_s(0)=\sum_{\mathbf L\neq0}\frac1L\,\mathrm{erfc}\frac Ls-\frac{2}{\sqrt\pi\,s}-\frac{\pi s^2}{\Omega}.$$
Put $s=\sqrt2\,a_I$ and multiply by $\tfrac12Z_I^2$. The first term completes $E_{\mathrm{pair}}$ with the images of each ion. The second is $-Z_I^2/(\sqrt{2\pi}\,a_I)$, which sums to $-E_{\mathrm{self}}$. The third is $-\pi Z_I^2a_I^2/\Omega$.

**Student.** So now you owe me three constants.

**Lecturer.** Add the two that come from the ions:
$$\sum_{I<J}Z_IZ_J(a_I^2+a_J^2)+\sum_IZ_I^2a_I^2=\frac12\sum_{I,J}Z_IZ_J(a_I^2+a_J^2)=\Big(\sum_JZ_J\Big)\sum_IZ_Ia_I^2.$$
All constants together are
$$\frac\pi\Omega\Big(N-\sum_JZ_J\Big)\sum_IZ_Ia_I^2=0.$$
What is left is (1). Neutrality has been used twice: to remove $C$, and to remove these terms.

**Student.** I expected a condition that the core Gaussians stay apart. When two of them overlap, the plane-wave part has the wrong ion repulsion.

**Lecturer.** It has $Z_IZ_J\,\mathrm{erf}(R/s_{IJ})/R$ for that pair in free space. The pair term adds $Z_IZ_J\,\mathrm{erfc}(R/s_{IJ})/R$, and the sum is $Z_IZ_J/R$. No step assumed a small overlap. The same argument shows that the right side of (1) does not depend on the radii $a_I$, because (3) does not contain them.

## A nitrogen molecule with overlapping cores

**Student.** Then show me. Take N$_2$ and make the Gaussians overlap.

**Lecturer.** I take a model N$_2$ in a cubic cell of edge $L=$ 6.0 Å. Each ion has $Z=$ 5, and the bond length is an assumed $d=$ 1.10 Å, along $z$. The model density consists of one Gaussian $Zg_b$ on each ion, with an assumed $b=$ 0.70 Å, repeated periodically. The local potential is $U(r)=-Z\,\mathrm{erf}(r/c)/r$ with an assumed $c=$ 0.30 Å. The energies below belong to this model.

Both ions get the same core radius $R_{\mathrm c}=a$. I try $a=$ 0.30 Å, $a=$ 0.50 Å and $a=b$.

**Student.** You need the reciprocal-space sum first.

**Lecturer.** With $\mathbf G=2\pi\mathbf m/L$ and the origin at the bond centre,
$$\hat\rho(\mathbf G)=2Z\cos\frac{\pi m_zd}{L}\left(e^{-G^2b^2/4}-e^{-G^2a^2/4}\right).$$
Define $\sigma_a=2\pi^2a^2/L^2$, $\sigma_b=2\pi^2b^2/L^2$ and $\bar\sigma=(\sigma_a+\sigma_b)/2$. Equation (4) becomes
$$E_{\mathrm H}=\frac{2Z^2}{\pi L}\sum_{\mathbf m\neq0}\cos^2\!\frac{\pi m_zd}{L}\;\frac{e^{-m^2\sigma_a}-2e^{-m^2\bar\sigma}+e^{-m^2\sigma_b}}{m^2}.$$
The fraction equals $\int_{\sigma_a}^{\bar\sigma}e^{-m^2t}dt-\int_{\bar\sigma}^{\sigma_b}e^{-m^2t}dt$. At $\mathbf m=0$ this difference is zero, since the two intervals have equal length, so that term may be included. The sum then factorises:
$$E_{\mathrm H}=\frac{2Z^2}{\pi L}\left[\int_{\sigma_a}^{\bar\sigma}\theta^2\theta_z\,dt-\int_{\bar\sigma}^{\sigma_b}\theta^2\theta_z\,dt\right],$$
$$\theta=1+2\sum_{m\ge1}e^{-m^2t},\qquad\theta_z=1+\sum_{m\ge1}\Big(1+\cos\frac{2\pi md}{L}\Big)e^{-m^2t}.$$
I cut the one-dimensional sums at $m=24$.

**Student.** And the short-range term?

**Lecturer.** Write $\varphi_s(R)=\mathrm{erf}(R/s)/R$, with $\varphi_s(0)=2/(\sqrt\pi\,s)$. This is the interaction of two unit Gaussians whose squared widths add to $s^2$. Here $V^{\mathrm{SR}}(r)=Z[\mathrm{erf}(r/a)-\mathrm{erf}(r/c)]/r$. With $p=\sqrt{a^2+b^2}$ and $u=\sqrt{b^2+c^2}$, the four combinations of density Gaussian and ion give
$$E_{\mathrm{SR}}=2Z^2\left[\varphi_p(0)+\varphi_p(d)-\varphi_u(0)-\varphi_u(d)\right].$$
The other two terms are $E_{\mathrm{pair}}=Z^2\,\mathrm{erfc}(d/\sqrt2a)/d$ and $E_{\mathrm{self}}=2Z^2/(\sqrt{2\pi}\,a)$. I leave out images in the short-range and pair sums. At $a=b$, one ion pair at the nearest image distance $L-d$ would add 6.9 × 10⁻¹² hartree. All energies in the table are in hartree.

| $R_{\mathrm c}$ (Å) | $E_{\mathrm H}$ | $E_{\mathrm{SR}}$ | $E_{\mathrm{pair}}$ | $-E_{\mathrm{self}}$ | $E_{\mathrm{es}}$ |
|---|---|---|---|---|---|
| 0.30 | 10.6514 | 0 | 0.0030 | -35.1852 | -24.5308 |
| 0.50 | 1.4504 | -5.2045 | 0.3344 | -21.1111 | -24.5308 |
| 0.70 | 0 | -10.8475 | 1.3961 | -15.0794 | -24.5308 |

**Student.** Why is the Hartree term zero in the last row?

**Lecturer.** At $a=b$ the core Gaussians cancel the model density at every point, so $n+n_{\mathrm c}=0$. That row needs no reciprocal-space sum. Adding its other terms gives
$$E_{\mathrm{es}}=Z^2\left[\varphi_{\sqrt2b}(0)+\varphi_{\sqrt2b}(d)\right]-2Z^2\left[\varphi_u(0)+\varphi_u(d)\right]+\frac{Z^2}{d}.$$
These are the electron repulsion, the attraction to the local potentials, and the point-ion repulsion of the molecule in free space. The value is -24.5308 hartree.

**Student.** The other rows have a genuine plane-wave part. If a factor in (1) were off, they would disagree with this.

**Lecturer.** They agree with it to within 0.00001 hartree. Dropping the pair term would raise no alarm within a single row, yet it would lower the energy by 0.0030 hartree at the smallest radius and by 1.40 hartree at the largest. With the pair term kept, the energy is the same for all three radii, whether the core Gaussians overlap weakly or strongly.